**Split $p_{1/2}$ and $p_{3/2}$ Cooper zeros: $\beta$ and the Fano effect for K $4s$**

For $ns_{1/2}\to\varepsilon p_{1/2},\varepsilon p_{3/2}$ with amplitudes $a_1=R_1e^{i\delta_1}$, $a_3=R_3e^{i\delta_3}$, $\Delta=\delta_1-\delta_3$ and $S=R_1^2+2R_3^2$, the asymmetry parameter is $\beta=2-2|a_3-a_1|^2/S$ and the angle-integrated spin polarization for circular light is $P=(5R_3^2-R_1^2-4R_1R_3\cos\Delta)/(3S)$, in Rydberg units. The program asserts these formulas, the total intensity $S/9$ and the extremes over $R_1/R_3$ against quadrature of explicit spinor harmonics. It tests its radial Dirac solver on the hydrogen $1s$ energy and the Stobbe cross section, its Schrödinger $p$ wave on the Coulomb value of $\langle r^{-3}\rangle$, and the K$^+$ Hartree potential on Gaussian integrals. For a Dirac electron in a frozen Hartree–Fock K$^+$ core with local exchange, it asserts the first-order spin–orbit results $R_3-R_1=3D/2$ and $\Delta=3\pi\xi_{\varepsilon\varepsilon}/2$, where $\xi=\alpha^2V'/(2r)$ and $D$ is the change of the dipole integral per unit $l\cdot s$, at $\alpha$ and at $\alpha/4$. It also asserts the linear laws for the positions of the extremes of $\beta$ and $P$, the width of the dip and the minimum cross section in terms of the zeros $\varepsilon_1,\varepsilon_3$ (the last also using the slope of $(2R_3+R_1)/3$). The output shows zeros at 0.0854 and 0.1027 Ry, $\beta_{\min}=-0.99988$, a width of 0.22 eV, and $P$ running from almost $1$ to almost $-1/2$, while $\alpha/4$ narrows the splitting 16.6 times with the dip still reaching $-1$ to six digits. Slater exchange moves the zeros to 0.007 and 0.025 Ry, so the position of the minimum depends on the model.

## Numerical verification

```python
# Photoionization ns1/2 -> eps p1/2, eps p3/2 (Rydberg units, c = 2/alpha).
# a1 = R1 exp(i d1), a3 = R3 exp(i d3): radial dipole amplitudes (per sqrt Ry),
# Delta = d1-d3, S = R1^2+2R3^2, x = (2R3+R1)/(R3-R1). Under test:
#  sigma = 4 pi^2 alpha omega S/9, beta = 2-2|a3-a1|^2/S = 2-3f (f: spin-flip share),
#  P = (5R3^2-R1^2-4R1R3 cosDelta)/(3S) (total spin along helicity, circular light),
#  first order in xi(r) l.s, xi = alpha^2 V'/(2r): R3-R1 = 3D/2, Delta = 3 pi xi_ee/2,
#  and the positions and width of the beta and P features set by the zeros e1, e3.
# Example: K 4s, Dirac electron in a frozen K+ RHF core with local exchange.
import numpy as np
from math import factorial
from scipy.constants import alpha as AL, physical_constants as pc
from scipy.special import lambertw, lpmv
from scipy.interpolate import CubicSpline
from scipy.integrate import simpson
from scipy.optimize import brentq
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan
from pyscf import gto, scf
pi = np.pi
EV = pc['Rydberg constant times hc in eV'][0]
MB = pc['Bohr radius'][0]**2/1e-22

def beta_f(a1, a3): return 2-2*abs(a3-a1)**2/(abs(a1)**2+2*abs(a3)**2)
def pol_f(a1, a3):
    return (5*abs(a3)**2-abs(a1)**2-4*np.real(a1*np.conj(a3)))/(3*(abs(a1)**2+2*abs(a3)**2))
def beta_ext(d, s): return (1+s*np.sqrt(1+8*np.cos(d)**2))/2
def pol_ext(d, s): return (3+s*np.sqrt(49+32*np.cos(d)**2))/12

# ---------- angular part from the definition, by quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(8)
X, PH = np.meshgrid(xg, 2*pi*np.arange(12)/12, indexing='ij')
W = wg[:, None]*np.full((1, 12), 2*pi/12)
def Ylm(l, m):
    if m < 0: return (-1)**m*np.conj(Ylm(l, -m))
    n = np.sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m))
    return n*lpmv(m, l, X)*np.exp(1j*m*PH)
def Omega(kap, m2):
    l = kap if kap > 0 else -kap-1
    out = np.zeros((2,)+X.shape, complex)
    for i, s2 in enumerate((1, -1)):
        ml = (m2-s2)//2
        if abs(ml) <= l:
            cg = clebsch_gordan(l, Rational(1, 2), Rational(2*abs(kap)-1, 2),
                                ml, Rational(s2, 2), Rational(m2, 2))
            out[i] = float(cg)*Ylm(l, ml)
    return out
T = {}
for q in (0, 1):
    Cq = np.sqrt(4*pi/3)*Ylm(1, q)
    for m0 in (1, -1):
        for kap in (1, -2):
            T[q, m0, kap] = np.zeros((2,)+X.shape, complex)
            for m2 in range(-(2*abs(kap)-1), 2*abs(kap), 2):
                big = np.sum(W*np.conj(Omega(kap, m2))*Cq*Omega(-1, m0))
                small = np.sum(W*np.conj(Omega(-kap, m2))*Cq*Omega(1, m0))
                assert abs(big-small) < 1e-12
                T[q, m0, kap] += big*Omega(kap, m2)
def observe(a1, a3, q):
    I = {m0: abs(a1*T[q, m0, 1]+a3*T[q, m0, -2])**2/2 for m0 in (1, -1)}
    J = I[1]+I[-1]
    tot = np.sum(W*J)
    return (tot, 5*np.sum(W*J*(1.5*X**2-0.5))/tot, np.sum(W*(J[0]-J[1]))/tot,
            np.sum(W*(I[1][1]+I[-1][0]))/tot)
rng = np.random.default_rng(1)
for _ in range(20):
    a1, a3 = rng.normal(size=2)+1j*rng.normal(size=2)
    tl, bl, pl, fl = observe(a1, a3, 0)
    tc, bc, pcirc, _f = observe(a1, a3, 1)
    S = abs(a1)**2+2*abs(a3)**2
    assert abs(tl-S/9) < 1e-12 and abs(tc-S/9) < 1e-12
    assert abs(bl-beta_f(a1, a3)) < 1e-12 and abs(bl-(2-3*fl)) < 1e-12
    assert abs(bc+beta_f(a1, a3)/2) < 1e-12
    assert abs(pl) < 1e-12 and abs(pcirc-pol_f(a1, a3)) < 1e-12
    assert abs(observe(a1, a1, 1)[2]) < 1e-12
    xf = (2*a3.real+a1.real)/(a3.real-a1.real)
    assert abs(observe(a1.real, a3.real, 0)[1]-(2-6/(xf**2+2))) < 1e-11
    assert abs(observe(a1.real, a3.real, 1)[2]-(2*xf+1)/(xf**2+2)) < 1e-11
for d in (0.0, 0.7):
    ob = np.array([observe(np.cos(c)*np.exp(1j*d), np.sin(c), 1)[1:3]
                   for c in np.linspace(0, pi, 1200)])
    b, p = -2*ob[:, 0], ob[:, 1]   # scan step 0.0026 rad limits the accuracy
    assert abs(b.min()-beta_ext(d, -1)) < 5e-5 and abs(b.max()-beta_ext(d, 1)) < 5e-5
    assert abs(p.min()-pol_ext(d, -1)) < 5e-5 and abs(p.max()-pol_ext(d, 1)) < 5e-5

# ---------- radial machinery: RK4 on t = ln r + r/B ----------
N, B, r0, rmax = 4000, 3.0, 1e-6, 70.0
t = np.linspace(np.log(r0)+r0/B, np.log(rmax)+rmax/B, 2*N+1)
rr = B*lambertw(np.exp(t)/B).real
jj = rr*B/(B+rr)
r, jac, h = rr[::2], jj[::2], t[2]-t[0]
def quad(f): return simpson(f*(jac if f.ndim == 1 else jac[:, None]), dx=h, axis=0)
def propagate(A, y0, hs):
    I = np.eye(A.shape[-1]); A0, Am, A1 = A[0:-1:2], A[1::2], A[2::2]
    K2 = Am@(I+hs/2*A0); K3 = Am@(I+hs/2*K2); K4 = A1@(I+hs*K3)
    M = I+hs/6*(A0+2*K2+2*K3+K4)
    y = np.array(y0, float)[..., None]*np.ones((A.shape[1], 1, 1))
    Y = np.empty((len(M)+1,)+y.shape); Y[0] = y
    for i in range(len(M)):
        y = M[i]@y; Y[i+1] = y
    return Y[..., 0]
def a_dirac(kap, E, V, al):
    c = 2/al; w = (E[None, :]-V[:, None])/c
    A = np.zeros(w.shape+(2, 2))
    A[..., 0, 0] = -kap/rr[:, None]; A[..., 1, 1] = kap/rr[:, None]
    A[..., 0, 1] = c+w; A[..., 1, 0] = -w
    return A*jj[:, None, None, None]
def s_dirac(kap, Z, al):
    g = np.sqrt(kap**2-(Z*al)**2)
    return [r0**g, r0**g*(g+kap)/(Z*al)]
def a_schr(l, E, V):
    A = np.zeros((len(rr), len(E), 2, 2))
    A[..., 0, 1] = 1; A[..., 1, 0] = (V+l*(l+1)/rr**2)[:, None]-E[None, :]
    return A*jj[:, None, None, None]
def bound(build, y0, lo, hi, rm, rel, nodes):
    im = int(np.searchsorted(r, rm)); sc = 100.0 if rel else 1.0
    def shoot(E):
        A = build(E)
        yin = np.stack([np.ones_like(E), (-np.sqrt(-E)*jj[-1]-A[-1, :, 0, 0])/A[-1, :, 0, 1]], -1)
        o = propagate(A[:2*im+1], y0, h); n = propagate(A[2*im:][::-1], yin, -h)[::-1]
        uo = o[-1]/np.hypot(o[-1, :, 0], sc*o[-1, :, 1])[:, None]
        un = n[0]/np.hypot(n[0, :, 0], sc*n[0, :, 1])[:, None]
        return uo[:, 0]*un[:, 1]-uo[:, 1]*un[:, 0], o, n
    Es = np.linspace(lo, hi, 16); w = shoot(Es)[0]
    i = np.where(w[1:]*w[:-1] < 0)[0][0]
    E = brentq(lambda e: shoot(np.array([e]))[0][0], Es[i], Es[i+1], xtol=1e-12)
    _, o, n = shoot(np.array([E]))
    Y = np.vstack([o[:-1, 0], n[:, 0]*o[-1, 0, 0]/n[0, 0, 0]])
    Y /= np.sqrt(quad(Y[:, 0]**2+(Y[:, 1]**2 if rel else 0)))
    P = Y[r < 40, 0]
    assert np.sum(P[1:]*P[:-1] < 0) == nodes
    return E, Y
def wkb(u, up, k2, z):
    # amplitude-phase components (C sin phi, C cos phi) in the l=1 Coulomb tail
    def zeta(x):
        w = k2+2*z/x-2/x**2; w1 = -2*z/x**2+4/x**3; w2 = 4*z/x**3-12/x**4
        return np.sqrt(w-w2/(4*w)+5*w1**2/(16*w**2))
    zt = zeta(r[-1]); z1 = (zeta(r[-1]+0.01)-zeta(r[-1]-0.01))/0.02
    return np.sqrt(zt)*u, (up+z1*u/(2*zt))/np.sqrt(zt)
def radial(kap, E, V, al, Z, Yb):
    E = np.atleast_1d(E); A = a_dirac(kap, E, V, al)
    Y = propagate(A, s_dirac(kap, Z, al), h)
    up = (A[-1, :, 0, 0]*Y[-1, :, 0]+A[-1, :, 0, 1]*Y[-1, :, 1])/jj[-1]
    g = 1+al**2*E/4
    s, c = wkb(Y[-1, :, 0], up, E*g, 1+al**2*E/2)
    R = quad(r[:, None]*(Y[..., 0]*Yb[:, :1]+Y[..., 1]*Yb[:, 1:]))
    return R*np.sqrt(g/(pi*(s*s+c*c))), np.arctan2(s, c)
def pair(E, V, al, Z, Yb):
    R1, p1 = radial(1, E, V, al, Z, Yb); R3, p3 = radial(-2, E, V, al, Z, Yb)
    return R1, R3, (p1-p3+pi) % (2*pi)-pi
def first_order(E, V, eta, Z):
    # u: energy-normalized p wave; d: its first-order change for U = eta(r) = xi/alpha^2
    E = np.array([E]); A2 = a_schr(1, E, V); A = np.zeros((len(rr), 1, 4, 4))
    A[..., :2, :2] = A2; A[..., 2:, 2:] = A2; A[:, 0, 3, 0] = eta*jj
    Y = propagate(A, [r0**2, 2*r0, -Z*r0/2, -Z/2], h)[:, 0]
    su, cu = wkb(Y[-1, 0], Y[-1, 1], E[0], 1.0); sd, cd = wkb(Y[-1, 2], Y[-1, 3], E[0], 1.0)
    C2 = su*su+cu*cu; a = (sd*su+cd*cu)/C2; nrm = np.sqrt(pi*C2)
    return Y[:, 0]/nrm, (Y[:, 2]-a*Y[:, 0])/nrm, (sd*cu-cd*su)/C2

# ---------- hydrogen checks ----------
VH = -2/rr
EH, YH = bound(lambda E: a_dirac(-1, E, VH, AL), s_dirac(-1, 1, AL), -1.21, -0.8, 2.0, True, 0)
assert abs(EH+2/(1+np.sqrt(1-AL**2))) < 1e-7
eh = np.array([0.05, 0.5]); R1, R3, _ = pair(eh, VH, AL, 1, YH); k = np.sqrt(eh)
sig = 4*pi**2*AL/9*(eh-EH)*(R1**2+2*R3**2)
stob = 512*pi**2*AL/3/(1+eh)**4*np.exp(-4*np.arctan(k)/k)/(1-np.exp(-2*pi/k))
assert np.allclose(sig, stob, rtol=5e-4)      # O(alpha^2) terms are absent in Stobbe's formula
uh = first_order(0.05, VH, 1/rr**3, 1)[0]; r3h = quad(uh**2/r**3)
assert abs(r3h/(1/6+k[0]**3/(6*pi*(1+eh[0])))-1) < 1e-3   # grid ends at 70 bohr
print(f"H check, eps=0.05 Ry: sigma Dirac {sig[0]*MB:.4f} Mb, Stobbe {stob[0]*MB:.4f} Mb")
print(f"H check, eps=0.05 Ry: <r^-3> = {r3h:.5f} bohr^-3 Ry^-1")

# ---------- K+ core potential ----------
Z = 19
basis = [[0, [0.08*2.2**i, 1.0]] for i in range(22)]+[[1, [0.08*2.2**i, 1.0]] for i in range(16)]
mol = gto.M(atom='K 0 0 0', basis={'K': basis}, charge=1, spin=0, unit='Bohr', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-9; mf.kernel()
assert mf.converged
dm = mf.make_rdm1(); kin = np.sum(dm*mol.intor('int1e_kin'))
assert abs(mf.e_tot/kin+1) < 1e-4
xyz = np.zeros((len(rr), 3)); xyz[:, 2] = rr
rho = 2*np.sum((mol.eval_gto('GTOval_sph', xyz)@mf.mo_coeff[:, mf.mo_occ > 0])**2, axis=1)
qin = CubicSpline(t, 4*pi*rho*rr**2*jj).antiderivative()(t)
cum = CubicSpline(t, 4*pi*rho*rr*jj).antiderivative()(t)
VHar = 2*(qin/rr+cum[-1]-cum)
assert abs(qin[-1]-18) < 1e-6
for i in np.searchsorted(rr, [0.05, 0.7, 3.0]):
    with mol.with_rinv_origin((0, 0, rr[i])):
        assert abs(2*np.sum(dm*mol.intor('int1e_rinv'))-VHar[i]) < 1e-5
vx = -2*(3*rho/pi)**(1/3)
V = -2*Z/rr+VHar+vx
eta = (2*(Z-qin)/rr**2+CubicSpline(t, vx)(t, 1)/jj)/(2*rr)
print(f"alpha = {AL:.8f}; 1 Ry = {EV:.5f} eV; 1 bohr^2 = {MB:.4f} Mb")
print(f"K+ RHF energy = {2*mf.e_tot:.4f} Ry; core electrons = {qin[-1]:.6f}")

def level(Vp, al):
    Eb, Yb = bound(lambda E: a_dirac(-1, E, Vp, al), s_dirac(-1, Z, al), -0.6, -0.2, 5.0, True, 3)
    Es = np.geomspace(0.005, 1.5, 36); zs = []
    for kap in (1, -2):
        R = radial(kap, Es, Vp, al, Z, Yb)[0]; i = np.where(R[1:]*R[:-1] < 0)[0]
        zs.append(brentq(lambda e: radial(kap, e, Vp, al, Z, Yb)[0][0], Es[i[0]], Es[i[0]+1],
                         xtol=1e-11) if len(i) else None)
    return Eb, Yb, zs[0], zs[1]
def features(al, tol):
    Eb, Yb, e1, e3 = level(V, al)
    assert e1 is not None and e3 is not None
    sp = abs(e1-e3); ec = (2*e3+e1)/3
    Ew = np.linspace(max(ec-2.5*sp, 0.003), ec+2.5*sp, 41)
    f1, f3, fd = [CubicSpline(Ew, y) for y in pair(Ew, V, al, Z, Yb)]
    e = np.linspace(Ew[0], Ew[-1], 20001); A1 = f1(e)*np.exp(1j*fd(e)); A3 = f3(e)
    b, p = beta_f(A1, A3), pol_f(A1, A3)
    sg = 4*pi**2*AL/9*(e-Eb)*(abs(A1)**2+2*A3**2)
    ib, iu, il = b.argmin(), p.argmax(), p.argmin(); half = e[b < 0.5]
    slope = float((2*f3(ec, 1)+f1(ec, 1))/3)
    o = dict(Eb=Eb, Yb=Yb, e1=e1, e3=e3, sp=sp, ec=ec, eb=e[ib], eu=e[iu], el=e[il],
             bmin=observe(A1[ib], A3[ib], 0)[1], pmax=observe(A1[iu], A3[iu], 1)[2],
             pmin=observe(A1[il], A3[il], 1)[2], fw=half[-1]-half[0], slope=slope,
             smin=sg.min(), slin=4*pi**2*AL/9*(ec-Eb)*2/3*(slope*sp)**2,
             R1=float(f1(ec)), R3=float(f3(ec)), dl=float(fd(ec)),
             b1=float(beta_f(f1(e1), f3(e1))), b3=float(beta_f(f1(e3), f3(e3))))
    # tol: curvature of R(eps) over one splitting
    assert abs(o['eb']-ec) < tol*sp and abs(o['eu']-(e3+2*e1)/3) < tol*sp
    assert abs(o['el']-(4*e3-e1)/3) < tol*sp and abs(o['fw']/(2*np.sqrt(2)/3*sp)-1) < tol
    assert abs(o['smin']/o['slin']-1) < tol
    assert abs(o['bmin']-beta_ext(fd(e[ib]), -1)) < 3e-6
    assert abs(o['pmax']-pol_ext(fd(e[iu]), 1)) < 3e-6 and abs(o['pmin']-pol_ext(fd(e[il]), -1)) < 3e-6
    return o
K = features(AL, 0.1); K4 = features(AL/4, 0.02)

# ---------- first-order spin-orbit theory against the Dirac solution ----------
En, Yn = bound(lambda E: a_schr(0, E, V), [r0, 1.0], -0.6, -0.2, 5.0, False, 3)
def nonrel(E):
    u, d, bph = first_order(E, V, eta, Z)
    xe = quad(u*u*eta[::2])
    assert abs(bph/(-pi*xe)-1) < 1e-3
    return quad(u*r*Yn[:, 0]), quad(d*r*Yn[:, 0]), xe, u
for o, al, tol in ((K, AL, 0.10), (K4, AL/4, 0.02)):   # tol: higher orders in (Z alpha)^2
    _, Dd, xe, u = nonrel(o['ec'])
    o['D'], o['xi'], o['u'] = al**2*Dd, al**2*xe, u
    assert abs((o['R3']-o['R1'])/(1.5*o['D'])-1) < tol
    assert abs(o['dl']/(1.5*pi*o['xi'])-1) < tol
e0 = brentq(lambda e: nonrel(e)[0], max(K4['ec']-0.02, 0.002), K4['ec']+0.02, xtol=1e-10)
Rp = (nonrel(e0+1e-3)[0]-nonrel(e0-1e-3)[0])/2e-3; D0 = AL**2*nonrel(e0)[1]
assert abs((K4['e1']-K4['e3'])/(1.5*D0/16/Rp)-1) < 0.05
assert 13 < K['sp']/K4['sp'] < 19 and K4['bmin'] < -0.9999 and K['bmin'] < -0.999
Zi = np.sqrt(6*K['xi'])/AL; core = quad(K['u']**2*eta[::2]*(r < 0.5))*AL**2/K['xi']
assert Z-6 < Zi < Z and core > 0.9
print(f"E(4s): Dirac {K['Eb']:.5f} Ry = {K['Eb']*EV:.4f} eV; Schroedinger {En:.5f} Ry")
print(f"nonrel. zero e0 = {e0:.5f} Ry; R' = {Rp:.4f} bohr Ry^-3/2; D = {D0:.5f} bohr Ry^-1/2")
print(f"first-order e1-e3 = 3D/(2R') = {1.5*D0/Rp:.5f} Ry")
print(f"Dirac zeros: e1 = {K['e1']:.5f} Ry, e3 = {K['e3']:.5f} Ry")
print(f"e1-e3 = {K['e1']-K['e3']:.5f} Ry = {(K['e1']-K['e3'])*EV:.4f} eV")
print(f"ec = (2e3+e1)/3 = {K['ec']:.5f} Ry = {K['ec']*EV:.4f} eV; omega = {K['ec']-K['Eb']:.5f} Ry")
print(f"at ec: R1 = {K['R1']:.5f}, R3 = {K['R3']:.5f} bohr Ry^-1/2; slope {K['slope']:.4f} bohr Ry^-3/2")
print(f"at ec: R3-R1 = {K['R3']-K['R1']:.5f}, 3D/2 = {1.5*K['D']:.5f} bohr Ry^-1/2")
print(f"at ec: Delta = {K['dl']:.5f} rad, 3 pi xi/2 = {1.5*pi*K['xi']:.5f} rad; xi_ee = {K['xi']:.6f}")
print(f"Z_i = {Zi:.2f}; share of xi_ee from r < 0.5 bohr = {core:.4f}")
for nm, lo, hi, rm, nd in (('3p', -4.0, -0.6, 1.5, 1), ('4p', -0.30, -0.14, 6.0, 2)):
    Ep, Yp = bound(lambda E: a_schr(1, E, V), [r0**2, 2*r0], lo, hi, rm, False, nd)
    xp = AL**2*quad(K['u']*eta[::2]*Yp[:, 0]); Rq = quad(Yp[:, 0]*r*Yn[:, 0])
    print(f"{nm}: E = {Ep:.4f} Ry, xi = {xp:.6f} Ry^1/2, R = {Rq:.4f} bohr, share of D = {xp*Rq/(K['ec']-Ep)/K['D']:.3f}")
print(f"beta_min = {K['bmin']:.6f} at {K['eb']:.5f} Ry; bound from Delta {beta_ext(K['dl'], -1):.6f}")
print(f"beta at e1 = {K['b1']:.4f}; beta at e3 = {K['b3']:.4f}")
print(f"width at beta=1/2: {K['fw']:.5f} Ry = {K['fw']*EV:.4f} eV; linear law {2*np.sqrt(2)/3*K['sp']:.5f} Ry")
print(f"P_max = {K['pmax']:.6f} at {K['eu']:.5f} Ry; linear law {(K['e3']+2*K['e1'])/3:.5f} Ry")
print(f"P_min = {K['pmin']:.6f} at {K['el']:.5f} Ry; linear law {(4*K['e3']-K['e1'])/3:.5f} Ry")
print(f"sigma_min = {K['smin']*MB:.6f} Mb; linear law {K['slin']*MB:.6f} Mb")
ef = K['ec']+0.2; R1, R3, dl = [y[0] for y in pair(ef, V, AL, Z, K['Yb'])]
xf = (2*R3+R1)/(R3-R1); a1 = R1*np.exp(1j*dl)
print(f"far point {ef:.5f} Ry: R1 = {R1:.5f}, R3 = {R3:.5f} bohr Ry^-1/2, Delta = {dl:.5f} rad")
print(f"far point: x = {xf:.3f}, beta = {observe(a1, R3, 0)[1]:.4f}, P = {observe(a1, R3, 1)[2]:.4f}")
print(f"far point: 6/x^2 = {6/xf**2:.4f}, 2/x = {2/xf:.4f}, sigma = {4*pi**2*AL/9*(ef-K['Eb'])*(R1**2+2*R3**2)*MB:.5f} Mb")
print(f"alpha/4: e1-e3 = {K4['e1']-K4['e3']:.6f} Ry, ratio of splittings = {K['sp']/K4['sp']:.2f}")
print(f"alpha/4: beta_min = {K4['bmin']:.6f}, P_max = {K4['pmax']:.6f}, (R3-R1)/(3D/2) = {(K4['R3']-K4['R1'])/(1.5*K4['D']):.4f}")
Es_, _, s1, s3 = level(V+0.5*vx, AL)
if s1 is None or s3 is None:
    print(f"Slater exchange: E(4s) = {Es_:.5f} Ry, no pair of zeros in 0.005-1.5 Ry")
else:
    print(f"Slater exchange: E(4s) = {Es_:.5f} Ry, e1 = {s1:.5f} Ry, e3 = {s3:.5f} Ry")
print("finished without a failed check")
```

Running it gives:

```
H check, eps=0.05 Ry: sigma Dirac 5.5332 Mb, Stobbe 5.5334 Mb
H check, eps=0.05 Ry: <r^-3> = 0.16717 bohr^-3 Ry^-1
alpha = 0.00729735; 1 Ry = 13.60569 eV; 1 bohr^2 = 28.0029 Mb
K+ RHF energy = -1198.0347 Ry; core electrons = 18.000000
E(4s): Dirac -0.40102 Ry = -5.4561 eV; Schroedinger -0.39743 Ry
nonrel. zero e0 = 0.08484 Ry; R' = 2.1600 bohr Ry^-3/2; D = -0.02396 bohr Ry^-1/2
first-order e1-e3 = 3D/(2R') = -0.01664 Ry
Dirac zeros: e1 = 0.08537 Ry, e3 = 0.10266 Ry
e1-e3 = -0.01729 Ry = -0.2353 eV
ec = (2e3+e1)/3 = 0.09690 Ry = 1.3184 eV; omega = 0.49791 Ry
at ec: R1 = 0.02333, R3 = -0.01138 bohr Ry^-1/2; slope 1.9893 bohr Ry^-3/2
at ec: R3-R1 = -0.03471, 3D/2 = -0.03457 bohr Ry^-1/2
at ec: Delta = 0.01328 rad, 3 pi xi/2 = 0.01317 rad; xi_ee = 0.002796
Z_i = 17.75; share of xi_ee from r < 0.5 bohr = 0.9819
3p: E = -1.7062 Ry, xi = 0.006043 Ry^1/2, R = 0.6061 bohr, share of D = -0.088
4p: E = -0.2373 Ry, xi = 0.001498 Ry^1/2, R = -4.5024 bohr, share of D = 0.876
beta_min = -0.999882 at 0.09680 Ry; bound from Delta -0.999882
beta at e1 = 1.0000; beta at e3 = 0.0000
width at beta=1/2: 0.01644 Ry = 0.2237 eV; linear law 0.01631 Ry
P_max = 0.999974 at 0.09103 Ry; linear law 0.09113 Ry
P_min = -0.499974 at 0.10862 Ry; linear law 0.10843 Ry
sigma_min = 0.000358 Mb; linear law 0.000352 Mb
far point 0.29690 Ry: R1 = 0.19835, R3 = 0.17784 bohr Ry^-1/2, Delta = 0.01326 rad
far point: x = -27.020, beta = 1.9917, P = -0.0724
far point: 6/x^2 = 0.0082, 2/x = -0.0740, sigma = 0.06418 Mb
alpha/4: e1-e3 = -0.001042 Ry, ratio of splittings = 16.59
alpha/4: beta_min = -0.999999, P_max = 1.000000, (R3-R1)/(3D/2) = 1.0002
Slater exchange: E(4s) = -0.53688 Ry, e1 = 0.00705 Ry, e3 = 0.02523 Ry
finished without a failed check
```
